# Causal interpolation of fermionic Green's functions: Pick criterion and spectral bounds: verification in Python

```python
# Nevanlinna-Pick continuation of Matsubara data (energies in eV).
# f = -G maps the upper half-plane into itself. Data f(Y_j) = C_j, Y_j = i w_j.
# Under test: a causal interpolant exists iff K_ij = (C_i-C_j*)/(Y_i-Y_j*) >= 0;
# K > 0 iff all Schur parameters |phi_j| < 1; all interpolants follow from
# theta_j = (b_j theta_{j+1}+phi_j)/(1+phi_j* b_j theta_{j+1}), b_j=(z-Y_j)/(z-Y_j*),
# f = i(1+theta_1)/(1-theta_1), with theta_{M+1} any analytic function bounded by 1;
# A_eta = Im f(w+i eta)/pi >= 0; the values f(z) fill a disc; weight <= 1 needs
# K - C C^+ >= 0 (Pick condition of g = -1/f - z = -Sigma).
# h(u)=(u-i)/(u+i), lam=h(C), L_ij=(1-lam_i lam_j*)/(-i(Y_i-Y_j*)).
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
mp.mp.dps = 60
I = mp.mpc(0, 1)
cj = mp.conj
def cs(z, n=6): return f"{float(mp.re(z)):+.{n}f}{float(mp.im(z)):+.{n}f}i"
def h(u): return (u - I) / (u + I)
def blaschke(z, y): return (z - y) / (z - cj(y))

# symbolic identities; names ending in c are independent conjugates
u, vc, y, yc, li, ljc, p, pc = sp.symbols('u vc y yc li ljc p pc')
def vanishes(e): return sp.expand(sp.numer(sp.together(e))) == 0
assert vanishes(1 - (u-sp.I)/(u+sp.I)*(vc+sp.I)/(vc-sp.I) + 2*sp.I*(u-vc)/((u+sp.I)*(vc-sp.I)))
bu, bvc = (u-y)/(u-yc), (vc-yc)/(vc-y)
reduced = (1 - (li-p)/(1-pc*li)/bu*(ljc-pc)/(1-p*ljc)/bvc)/(u-vc)
complement = (1-li*ljc)/(u-vc) - ((1-li*pc)/(u-yc))*((1-p*ljc)/(y-vc))/((1-p*pc)/(y-yc))
assert vanishes(complement - bu*bvc*(1-pc*li)*(1-p*ljc)/(1-p*pc)*reduced)

beta, M = mp.mpf(10), 8
bands = [(mp.mpf('0.6'), mp.mpf('-1.5'), mp.mpf(1)), (mp.mpf('0.4'), mp.mpf(2), mp.mpf(1))]
def f_exact(z):
    return -sum(w*2/D**2*(z-e - mp.sqrt(z-e-D)*mp.sqrt(z-e+D)) for w, e, D in bands)
Y12 = [I*mp.pi*(2*n+1)/beta for n in range(12)]
Y = Y12[:M]
C = [f_exact(z) for z in Y]
def pick(Y, C):
    return mp.matrix([[(C[i]-cj(C[j]))/(Y[i]-cj(Y[j])) for j in range(len(Y))] for i in range(len(Y))])
def eigs(A): return sorted(mp.re(x) for x in mp.eighe(A, eigvals_only=True))
def schur(Y, C):
    lam = [h(c) for c in C]; scale = [mp.mpf(1)]*len(Y); phis, piv = [], []
    for k in range(len(Y)):
        q = lam[k]; phis.append(q); piv.append(scale[k]*(1-abs(q)**2)/(2*mp.im(Y[k])))
        if abs(q) >= 1 - mp.mpf(10)**-40: break
        for i in range(k+1, len(Y)):
            b = blaschke(Y[i], Y[k]); den = 1 - cj(q)*lam[i]
            scale[i] *= abs(b*den)**2/(1-abs(q)**2)
            lam[i] = (lam[i]-q)/den/b
    return phis, piv
def fail_schur(Y, C):
    ph = schur(Y, C)[0]
    return len(ph) if abs(ph[-1]) > 1 else None
def fail_minor(Y, C):
    for k in range(1, len(Y)+1):
        if mp.re(mp.det(pick(Y[:k], C[:k]))) < 0: return k
    return None
def interp(z, phis, Y, free):
    t = free(z)
    for q, yk in reversed(list(zip(phis, Y))):
        w = blaschke(z, yk)*t; t = (w+q)/(1+cj(q)*w)
    return I*(1+t)/(1-t)
def interp_np(z, phis, Y):
    t = np.zeros_like(z)
    for q, yk in reversed(list(zip(phis, Y))):
        q, yk = complex(q), complex(yk)
        w = (z-yk)/(z-yk.conjugate())*t; t = (w+q)/(1+q.conjugate()*w)
    return 1j*(1+t)/(1-t)
def product(z, phis, Y):
    T = mp.eye(2)
    for q, yk in zip(phis, Y):
        b = blaschke(z, yk); T = T*mp.matrix([[b, q], [cj(q)*b, 1]])
    return T
def disc(z, phis, Y):
    T = mp.matrix([[I, I], [-1, 1]])*product(z, phis, Y)
    den = abs(T[1, 1])**2 - abs(T[1, 0])**2
    num = 2*mp.fprod(abs(blaschke(z, yk))*(1-abs(q)**2) for q, yk in zip(phis, Y))
    return (T[0, 1]*cj(T[1, 1]) - T[0, 0]*cj(T[1, 0]))/den, num/den

print("model bands (weight, centre eV, half-width eV):", [tuple(float(x) for x in b) for b in bands])
kB = constants.physical_constants['Boltzmann constant in eV/K'][0]
print(f"beta = {float(beta):.1f} 1/eV, T = {1/(kB*float(beta)):.1f} K, M = {M}")

# data and Gram matrix by quadrature over the spectrum
K = pick(Y, C)
tq = (np.arange(600)+0.5)*np.pi/600
om = np.concatenate([float(e)+float(D)*np.cos(tq) for w, e, D in bands])
wt = np.concatenate([float(w)*2/600*np.sin(tq)**2 for w, e, D in bands])
V = 1/(om[None, :] - np.array([complex(z) for z in Y])[:, None])
Kq = (V*wt) @ V.conj().T
assert max(abs(complex(C[i]) - (V[i]*wt).sum()) for i in range(M)) < 1e-12
assert max(abs(complex(K[i, j]) - Kq[i, j]) for i in range(M) for j in range(M)) < 1e-12
lam = [h(c) for c in C]
for i in range(M):
    for j in range(M):
        P = (1-lam[i]*cj(lam[j]))/(1-h(Y[i])*cj(h(Y[j])))
        assert abs(P - K[i, j]*(Y[i]+I)/(C[i]+I)*cj((Y[j]+I)/(C[j]+I))) < 1e-50

# Schur parameters; pivots against determinants of L
phis, piv = schur(Y, C)
assert len(phis) == M and all(abs(q) < 1 for q in phis)
L = mp.matrix([[(1-lam[i]*cj(lam[j]))/(-I*(Y[i]-cj(Y[j]))) for j in range(M)] for i in range(M)])
dets = [mp.mpf(1)] + [mp.re(mp.det(L[0:k, 0:k])) for k in range(1, M+1)]
print("k, w_k (eV), C_k (1/eV), phi_k, |phi_k|, pivot of L (1/eV)")
for k in range(M):
    assert abs(dets[k+1]/dets[k]/piv[k] - 1) < 1e-30
    T = product(Y[k], phis[:k], Y[:k])
    assert abs((T[0, 1]-T[1, 1]*lam[k])/(T[1, 0]*lam[k]-T[0, 0]) - phis[k]) < 1e-35
    print(f"{k+1} {float(mp.im(Y[k])):.6f} {cs(C[k])} {cs(phis[k])} {float(abs(phis[k])):.6f} {float(piv[k]):.4e}")
print("lam_1 =", cs(lam[0]), " lam_2 =", cs(lam[1]), " b_1(Y_2) =", cs(blaschke(Y[1], Y[0])))
print("K11, K12, K22 (1/eV^2):", cs(K[0, 0]), cs(K[0, 1]), cs(K[1, 1]))
print(f"det K(2x2) = {float(mp.re(mp.det(K[0:2, 0:2]))):.6e} 1/eV^4")
ev = eigs(K); assert ev[0] > 0
print(f"eigenvalues of K: largest {float(ev[-1]):.4e}, smallest {float(ev[0]):.4e} 1/eV^2")

# any analytic free function bounded by 1 interpolates with nonnegative spectrum
zero = lambda z: mp.mpc(0)
frees = [zero, lambda z: I/2, lambda z: mp.mpc(-1), lambda z: 0.9*blaschke(z, 1+I), lambda z: mp.exp(I*z)]
grid = [mp.mpf(k)/10 + mp.mpf('0.013') for k in range(-60, 61)]
eta0 = mp.mpf('0.05'); amin = mp.inf
for fr in frees:
    assert max(abs(interp(Y[k], phis, Y, fr) - C[k]) for k in range(M)) < 1e-35
    amin = min(amin, min(mp.im(interp(x+I*eta0, phis, Y, fr)) for x in grid)/mp.pi)
assert amin > 0
print(f"min A at eta=0.05 eV, |w|<6 eV, five free functions: {float(amin):.4e} 1/eV")
big = lambda z: mp.mpc(1.5)
assert max(abs(interp(Y[k], phis, Y, big) - C[k]) for k in range(M)) < 1e-35
abig = max(mp.im(interp(mp.mpc(x), phis, Y, big)) for x in grid)/mp.pi
assert abig < 0
print(f"free function 1.5: largest A on real axis {float(abig):.4e} 1/eV")
# the exact function corresponds to a free function bounded by 1
tmax = 0
for eta in (eta0, mp.mpf('0.5'), mp.mpf(3)):
    for x in grid:
        z = x+I*eta; t = h(f_exact(z))
        for q, yk in zip(phis, Y): t = (t-q)/(1-cj(q)*t)/blaschke(z, yk)
        tmax = max(tmax, abs(t))
assert tmax < 1
print(f"largest |theta_(M+1)| of the exact function on test grid: {float(tmax):.6f}")

# disc of values against the sign of the extended Pick determinant
for z in (mp.mpc('-1.5', '0.5'), mp.mpc(2, '0.1')):
    c0, r0 = disc(z, phis, Y)
    for k in range(6):
        ph = mp.expjpi(mp.mpf(2*k+0.3)/6)
        assert mp.re(mp.det(pick(Y+[z], C+[c0+0.999*r0*ph]))) > 0
        assert mp.re(mp.det(pick(Y+[z], C+[c0+1.001*r0*ph]))) < 0
        assert abs(abs(interp(z, phis, Y, lambda s: ph)-c0)/r0 - 1) < 1e-30
z = mp.mpc('-1.5', '0.5'); prev = None
for m in range(1, M+1):
    c0, r0 = disc(z, phis[:m], Y[:m])
    if prev: assert abs(c0-prev[0]) + r0 <= prev[1]*(1+mp.mpf(10)**-30)
    prev = (c0, r0)
    if m % 2 == 0: print(f"disc radius at -1.5+0.5i eV, M={m}: {float(r0):.4e} 1/eV")
for eta in ('1', '0.1', '0.01', '0.001'):
    print(f"disc radius at w=-1.5 eV, eta={eta} eV, M=8: {float(disc(mp.mpc('-1.5', eta), phis, Y)[1]):.4e} 1/eV")
ratio = disc(mp.mpc('-1.5', '1e-8'), phis, Y)[1]/disc(mp.mpc('-1.5', '1e-7'), phis, Y)[1]
assert abs(ratio/10 - 1) < 1e-3
print(f"radius(eta=1e-8)/radius(eta=1e-7) = {float(ratio):.5f}")

# self-energy route; the solution with free function 0 depends on the node order,
# and the disc bounds printed below do not impose the sum rule (total weight 1)
def minus_sigma(C): return [-1/c - yk for c, yk in zip(C, Y)]
phs = schur(Y, minus_sigma(C))[0]
assert len(phs) == M and all(abs(q) < 1 for q in phs)
f_sigma = lambda z: -1/(z + interp(z, phs, Y, zero))
assert max(abs(f_sigma(Y[k]) - C[k]) for k in range(M)) < 1e-35
print("eta, w (eV); A exact, G route, Sigma route, lower, upper bound (1/eV)")
for eta in ('0.5', '0.1'):
    for x in ('-1.5', '0', '2'):
        z = mp.mpc(x, eta); c0, r0 = disc(z, phis, Y)
        vals = [f_exact(z), interp(z, phis, Y, zero), f_sigma(z)]
        assert all(abs(v-c0) <= r0 for v in vals) and mp.im(c0) - r0 > 0
        row = [mp.im(v)/mp.pi for v in vals] + [(mp.im(c0)-r0)/mp.pi, (mp.im(c0)+r0)/mp.pi]
        print(eta, x, " ".join(f"{float(v):.5f}" for v in row))

# weight: constant background of the G route, unit weight of the Sigma route
t = mp.mpc(0)
for q in reversed(phis): t = (t+q)/(1+cj(q)*t)
finf = I*(1+t)/(1-t); assert mp.im(finf) > 0
W = mp.mpf(10)**10; gx, gw = np.polynomial.legendre.leggauss(20)
shell = sum(mp.mpf(float(b))*W/2*mp.im(interp(s*W*(1.5+0.5*mp.mpf(float(a)))+0.1*I, phis, Y, zero))
            for a, b in zip(gx, gw) for s in (1, -1))/mp.pi
assert abs(shell/(2*W*mp.im(finf)/mp.pi) - 1) < 1e-4
print(f"G route, free function 0: f(inf) = {float(mp.re(finf)):.4e} + i {float(mp.im(finf)):.4e} 1/eV")
print(f"background A(inf) = {float(mp.im(finf)/mp.pi):.4e} 1/eV")
for Wn in (10.0, 1000.0):
    n = 400000; xs = -Wn + (np.arange(n)+0.5)*2*Wn/n
    print(f"G route weight in |w|<{Wn:.0f} eV, eta=0.1 eV: {interp_np(xs+0.1j, phis, Y).imag.sum()*2*Wn/n/np.pi:.6f}")
n = 600000; ang = -np.pi/2 + (np.arange(n)+0.5)*np.pi/n
zz = 5*np.tan(ang) + 0.1j
total = ((-1/(zz+interp_np(zz, phs, Y))).imag*5/np.cos(ang)**2).sum()/n
assert abs(total - 1) < 1e-6
print(f"Sigma route total weight, eta=0.1 eV: {total:.8f}")
Cv = mp.matrix(C); sol = mp.lu_solve(K, Cv)
mmin = mp.re(sum(cj(C[i])*sol[i] for i in range(M)))
assert 0 < mmin < 1
assert fail_schur(Y, minus_sigma([0.999/mmin*c for c in C])) is None
assert fail_schur(Y, minus_sigma([1.001/mmin*c for c in C])) is not None
assert fail_schur(Y, [1.001/mmin*c for c in C]) is None
print(f"least weight C^+ K^-1 C: 1 - m_min = {float(1-mmin):.4e}")

# noise: first |phi|>1 is the first negative leading minor
rng = np.random.default_rng(1); found = []
for trial in range(16):
    sig = 10.0**(-2 - trial % 8)
    Cn = [c*(1+sig*mp.mpc(*[float(a) for a in rng.normal(size=2)])) for c in C]
    k = fail_schur(Y, Cn); assert k == fail_minor(Y, Cn); found.append(k)
assert any(k is not None for k in found)
print("first failing order, relative noise 1e-2..1e-9:", found[:8])
Cr = [mp.mpc(round(float(mp.re(f_exact(z))), 4), round(float(mp.im(f_exact(z))), 4)) for z in Y12]
k = fail_schur(Y12, Cr); assert k is not None and k == fail_minor(Y12, Cr)
assert fail_schur(Y12, [f_exact(z) for z in Y12]) is None
print(f"data rounded to 4 decimals: fails at k={k}, |phi_k|={float(abs(schur(Y12, Cr)[0][-1])):.4f}")

# three poles: rank 3 and unique solution; a negative weight breaks the criterion
poles = [mp.mpf(-2), mp.mpf('0.5'), mp.mpf('1.5')]
def f_poles(z, ws): return sum(mp.mpf(w)/(e-z) for w, e in zip(ws, poles))
ws = ['0.5', '0.3', '0.2']; Y6 = Y[:6]; C6 = [f_poles(z, ws) for z in Y6]
e6 = eigs(pick(Y6, C6)); rank = sum(1 for x in e6 if abs(x) > 1e-40)
ph6 = schur(Y6, C6)[0]
assert rank == 3 and e6[0] > -1e-40 and len(ph6) == 4 and abs(abs(ph6[3])-1) < 1e-40
for z in (mp.mpc('0.3', '0.01'), mp.mpc(-7, 2), mp.mpc('1.49', '1e-3')):
    assert abs(interp(z, ph6[:3], Y6[:3], lambda s: ph6[3]) - f_poles(z, ws)) < 1e-35
print("poles (eV):", [float(e) for e in poles], "weights:", ws, f"M=6, rank K = {rank}")
print("nonzero eigenvalues (1/eV^2):", " ".join(f"{float(x):.4e}" for x in e6[3:]))
print("|phi_k|:", " ".join(f"{float(abs(q)):.6f}" for q in ph6), " phi_4 =", cs(ph6[3]))
wn = ['0.7', '0.4', '-0.1']; Cm = [f_poles(z, wn) for z in Y[:3]]
em = eigs(pick(Y[:3], Cm)); k = fail_schur(Y[:3], Cm)
assert em[0] < 0 < em[1] and k is not None and k == fail_minor(Y[:3], Cm)
print("weights", wn, f"M=3: lowest eigenvalue {float(em[0]):.4e} 1/eV^2, fails at k={k}")
print("done: every assertion held")
```

It prints:

```
model bands (weight, centre eV, half-width eV): [(0.6, -1.5, 1.0), (0.4, 2.0, 1.0)]
beta = 10.0 1/eV, T = 1160.5 K, M = 8
k, w_k (eV), C_k (1/eV), phi_k, |phi_k|, pivot of L (1/eV)
1 0.314159 -0.214423+0.152646i -0.677100+0.311986i 0.745520 7.0697e-01
2 0.942478 -0.113959+0.294487i +0.548206-0.524287i 0.758556 4.5882e-02
3 1.570796 -0.058233+0.310644i -0.681593+0.248467i 0.725469 2.1095e-03
4 2.199115 -0.031987+0.289097i -0.415299-0.524955i 0.669366 8.2773e-05
5 2.827433 -0.019059+0.259801i -0.695290+0.127044i 0.706801 2.5076e-06
6 3.455752 -0.012223+0.231786i -0.749598-0.333340i 0.820374 4.3424e-08
7 4.084070 -0.008342+0.207310i -0.777790+0.138446i 0.790015 7.9439e-10
8 4.712389 -0.005991+0.186518i -0.884645-0.130795i 0.894261 7.2143e-12
lam_1 = -0.677100+0.311986i  lam_2 = -0.533132+0.134968i  b_1(Y_2) = +0.500000+0.000000i
K11, K12, K22 (1/eV^2): +0.485887+0.000000i +0.355817+0.079947i +0.312460+0.000000i
det K(2x2) = 1.882325e-02 1/eV^4
eigenvalues of K: largest 1.2247e+00, smallest 2.1110e-13 1/eV^2
min A at eta=0.05 eV, |w|<6 eV, five free functions: 5.8583e-04 1/eV
free function 1.5: largest A on real axis -2.8334e-06 1/eV
largest |theta_(M+1)| of the exact function on test grid: 0.998796
disc radius at -1.5+0.5i eV, M=2: 8.7366e-01 1/eV
disc radius at -1.5+0.5i eV, M=4: 2.4755e-01 1/eV
disc radius at -1.5+0.5i eV, M=6: 8.4015e-02 1/eV
disc radius at -1.5+0.5i eV, M=8: 2.8303e-02 1/eV
disc radius at w=-1.5 eV, eta=1 eV, M=8: 8.1276e-04 1/eV
disc radius at w=-1.5 eV, eta=0.1 eV, M=8: 1.1090e+00 1/eV
disc radius at w=-1.5 eV, eta=0.01 eV, M=8: 1.2734e+01 1/eV
disc radius at w=-1.5 eV, eta=0.001 eV, M=8: 1.2752e+02 1/eV
radius(eta=1e-8)/radius(eta=1e-7) = 10.00000
eta, w (eV); A exact, G route, Sigma route, lower, upper bound (1/eV)
0.5 -1.5 0.24148 0.24609 0.24232 0.23249 0.25051
0.5 0 0.06890 0.06890 0.06891 0.06889 0.06891
0.5 2 0.16550 0.16630 0.17012 0.15629 0.17423
0.1 -1.5 0.34679 0.54505 0.28537 0.13354 0.83953
0.1 0 0.01681 0.01683 0.01681 0.01680 0.01715
0.1 2 0.23211 0.22008 0.37867 0.08073 0.60309
G route, free function 0: f(inf) = 7.9914e-07 + i 4.2253e-06 1/eV
background A(inf) = 1.3450e-06 1/eV
G route weight in |w|<10 eV, eta=0.1 eV: 0.993404
G route weight in |w|<1000 eV, eta=0.1 eV: 1.002602
Sigma route total weight, eta=0.1 eV: 1.00000000
least weight C^+ K^-1 C: 1 - m_min = 1.9312e-06
first failing order, relative noise 1e-2..1e-9: [4, 5, 7, 7, 8, None, None, None]
data rounded to 4 decimals: fails at k=7, |phi_k|=5.7534
poles (eV): [-2.0, 0.5, 1.5] weights: ['0.5', '0.3', '0.2'] M=6, rank K = 3
nonzero eigenvalues (1/eV^2): 4.7024e-03 1.7304e-01 1.8609e+00
|phi_k|: 0.535839 0.752571 0.745520 1.000000  phi_4 = -0.791789+0.610795i
weights ['0.7', '0.4', '-0.1'] M=3: lowest eigenvalue -5.8456e-04 1/eV^2, fails at k=3
done: every assertion held
```
